# In-plane Zeeman field and transport of a topological surface cone

An in-plane Zeeman field displaces the Fermi circle of a topological surface state. Suppose one computes the resistance from the displaced circle but keeps the zero-field spin directions in the scattering probability. The conductivity then appears to fall by a fraction $\kappa^2/2k_F^2$, where $\kappa$ is the displacement and $k_F$ the Fermi wave number. For the surface treated below at 10 T this is $4\times10^{-4}$, several times the change found below for a curved and warped upper band. For a linear cone the correct change is zero, because the spin texture moves with the circle. A field dependence needs a term in the Hamiltonian that does not move with it.

## The linear cone

The algebra uses atomic units, $\hbar=e=1$. The Hamiltonian is

$$H_b=v(k_x\sigma_y-k_y\sigma_x)+b_x\sigma_x+b_y\sigma_y+V(\mathbf r),\qquad \mathbf b=\tfrac12 g\mu_B\mathbf B ,$$

with $\mathbf k=-i\nabla$ and $\mathbf B$ uniform and in the plane. Collecting the factors of each Pauli matrix gives

$$H_b=v\left[\left(k_x+\frac{b_y}{v}\right)\sigma_y-\left(k_y-\frac{b_x}{v}\right)\sigma_x\right]+V .$$

This is the zero-field Hamiltonian with $\mathbf k$ replaced by $\mathbf q=\mathbf k-\boldsymbol\kappa$, where $\boldsymbol\kappa=(-b_y,b_x)/v$ is perpendicular to $\mathbf B$. Let $U=e^{i\boldsymbol\kappa\cdot\mathbf r}$. Acting on any function, $U\mathbf kU^\dagger=\mathbf k-\boldsymbol\kappa$, while $U$ commutes with $V(\mathbf r)$. Hence $H_b=UH_0U^\dagger$: the levels are the same, and each eigenstate is multiplied by $U$.

The velocity operator $i[H_b,\mathbf r]=v(\sigma_y,-\sigma_x)$ contains no $\mathbf k$ and commutes with $U$. Its matrix elements between eigenstates are therefore unchanged. The Kubo conductivity depends on these elements, the levels and their occupations, so it is unchanged for each impurity arrangement, including all quantum interference.

The proof uses only that $V$ is local. It may even be a matrix in spin, such as the field of frozen magnetic impurities. If the applied field reorients those impurities, $V$ itself changes and the argument ends. In a finite periodic sample, $U$ must also respect the boundary conditions. The model's momentum cutoff must lie far from the Fermi level. An out-of-plane term $b_z\sigma_z$ cannot be absorbed: it opens a gap.

A disordered sample shows the difference. Take $v=1$, length 1, periodic width $2\pi$, energy 3, strongly doped contacts and one random scalar potential. The conductance is $5.30713\,e^2/h$ without field and $5.30712\,e^2/h$ with $\mathbf b=(2,1.3)$. Here $\kappa_y=b_x=2$ is an integer, so $U$ respects the periodic boundary condition. With $b_x=0.5$ it does not, and this narrow sample gives $5.318\,e^2/h$. An out-of-plane energy of 2 lowers it to $3.297\,e^2/h$. Adding frozen magnetic disorder gives $4.75855\,e^2/h$, and the same in-plane field alters this by less than $10^{-5}\,e^2/h$. The calculation keeps 27 transverse modes centred on zero; this finite set does not shift with the field, so the equality is not perfect.

## Why curvature matters

Add $k^2/2m$. In the shifted variable,

$$\frac{(\mathbf q+\boldsymbol\kappa)^2}{2m}=\frac{q^2}{2m}+\mathbf w\cdot\mathbf q+\frac{\kappa^2}{2m},\qquad \mathbf w=\frac{\boldsymbol\kappa}{m}.$$

The constant is irrelevant at fixed density, which is assumed from here on. The term $\mathbf w\cdot\mathbf q$ tilts the cone perpendicular to $\mathbf B$. A uniform vector potential would shift $\mathbf k$ in every term and could be removed completely. The Zeeman field shifts only the linear term, and the mismatch is physical.

To find the resistance, assume weak, short-range scalar impurities, zero temperature, a Fermi level in the upper band, and a mean free path much longer than $1/k_F$. Boltzmann transport then applies.

We also assume that the surface has a single Fermi contour. Taken literally, the Hamiltonian has a second one: the lower band, $k^2/2m-vk$, turns upward and crosses the Fermi level again at $k_F+2mv$. We treat this crossing as an artefact of using a small-$k$ expansion too far out, and leave it out of both the density and the scattering. The choice is essential. For the numerical values used below, without warping, keeping both contours at fixed total density and letting the impurities scatter between them would cancel the curvature effect.

Let $\varphi$ be the angle of $\mathbf q$, $\mathbf V=\nabla E$, and

$$g(\varphi)=\frac{q}{4\pi^2\,\partial E/\partial q}$$

the density of states per angle at the Fermi level. For impurities of density $n_i$ and strength $u_0$, set $C=2\pi n_iu_0^2$. The vector mean free path $\boldsymbol\Lambda$ obeys

$$\mathbf V=C\int d\varphi'\,g'\,|\langle u|u'\rangle|^2(\boldsymbol\Lambda-\boldsymbol\Lambda'),\qquad \sigma_{ij}=\int d\varphi\,g\,V_i\Lambda_j .$$

Without warping the spin is perpendicular to $\mathbf q$, so $|\langle u|u'\rangle|^2=\frac12[1+\cos(\varphi-\varphi')]$.

Measure $\varphi$ from the tilt, taken along $x$, and write $c=\cos\varphi$, $s=\sin\varphi$. Let $G=\int g\,d\varphi$, $\langle X\rangle=\int gX\,d\varphi/G$, $\gamma=\langle c\rangle$ and $\Lambda=2\ell/(CG)$. Since $\langle s\rangle=0$, each component satisfies

$$V=(1+\gamma c)\ell-\langle\ell\rangle-c\langle c\ell\rangle-s\langle s\ell\rangle,\qquad \sigma=\frac2C\langle V\ell\rangle .$$

Define $[X]=\langle X/(1+\gamma c)\rangle$. Across the tilt, $V_y$ and $\ell$ are odd in $\varphi$, so only $D=\langle s\ell\rangle$ survives. Solving for $\ell$ and taking its $s$ moment gives $D=[sV_y]+D[s^2]$, hence

$$\sigma_{yy}=\frac2C\left([V_y^2]+\frac{[sV_y]^2}{1-[s^2]}\right).$$

Along the tilt, $\ell$ is even. Adding a constant to $\ell$ changes neither the collision term nor $\sigma$, because $\int gV_x\,d\varphi$ is the integral of a gradient of the occupation and vanishes. We may thus set $\langle\ell\rangle=0$. The $c$ moment then gives

$$\sigma_{xx}=\frac2C\left([V_x^2]+\frac{[cV_x]^2}{1-[c^2]}\right).$$

Without tilt, and with Fermi speed $u$, both brackets equal $u^2(\frac12+\frac12)$, so $\sigma_0=2u^2/C$.

## A tilted cone in closed form

First keep the tilt but drop $q^2/2m$. With $t=w/v<1$,

$$E=vq(1+tc),\quad V_x=v(t+c),\quad V_y=vs,\quad g\propto(1+tc)^{-2}.$$

The condition $\langle V_x\rangle=0$ gives $\gamma=-t$. Let a bar denote the plain average over $\varphi$ and let $r=\sqrt{1-t^2}$. The standard averages are $\overline{(1\pm tc)^{-1}}=1/r$ and $\overline{(1+tc)^{-2}}=1/r^3$. Using $t^2s^2=(1-tc)(1+tc)-r^2$ and partial fractions,

$$\overline{\frac{t^2s^2}{(1+tc)^2(1-tc)}}=\frac1r-r^2\left(\frac1{2r}+\frac1{2r^3}\right)=\frac{t^2}{2r}.$$

Normalizing by $1/r^3$ gives $[s^2]=r^2/2=(1-t^2)/2$. Therefore

$$\frac{\sigma_{yy}}{\sigma_0}=\frac{[s^2]}{1-[s^2]}=\frac{1-t^2}{1+t^2}.$$

For the other direction, $[1]-t[c]=1$ and $[c]-t[c^2]=-t$ follow from the definition of the bracket. Together with $[1]-[c^2]=[s^2]$ they give $[c^2]=\frac12$, $[c]=-t/2$ and $[1]=1-t^2/2$. Then $[V_x^2]=v^2(1-t^4)/2$, $[cV_x]=v(1-t^2)/2$, and

$$\frac{\sigma_{xx}}{\sigma_0}=\frac{1-t^4}{2}+\frac{(1-t^2)^2}{2}=1-t^2 .$$

At $t=0.5$ these are 0.75 along and 0.60 across the tilt, as the numerical solution also finds. Since the tilt is perpendicular to $\mathbf B$, the current along $\mathbf B$ suffers the larger reduction. At $t=1$ the Fermi contour ceases to be closed and the model fails.

## Curvature of ordinary size

The tilt comes from the same mass that bends the band, so $q^2/2m$ must be restored. Define

$$u=v+\frac{k_F}{m},\quad \alpha=\frac{k_F}{mu},\quad \tau=\frac wu=\alpha\frac{\kappa}{k_F},\quad a=2-\alpha,\quad \beta=1-\alpha .$$

We work to order $\tau^2$. Put $q=k_F(1+x)$. Constant energy requires $x+\alpha x^2/2+\tau(1+x)c=\text{const}$, and fixed area requires $\overline{(1+x)^2}=1$. Solving order by order,

$$x=-\tau c+\tau^2X,\qquad X=-\tfrac14+\tfrac a2\left(c^2-\tfrac12\right).$$

The radial velocity is $u(1+\alpha x+\tau c)$, so

$$g\propto\frac{1+x}{1+\alpha x+\tau c}=1-a\tau c+\tau^2(\beta X+\beta a c^2).$$

Thus $\gamma=-a\tau/2$. Normalizing $g$ and multiplying by $1/(1+\gamma c)$ gives $[Y]=\overline{FY}$ with

$$F=1-\tfrac a2\tau c+\tau^2(Kc^2-L),\quad K=\tfrac32\beta a-\tfrac14a^2,\quad L=\tfrac34\beta a .$$

The averages needed are $\overline{c^4}=\frac38$, $\overline{s^2c^2}=\frac18$, $\overline{s^2X}=-\frac18-\frac a{16}$ and $\overline{c^2X}=-\frac18+\frac a{16}$.

Across the tilt, $V_y=us(1+\alpha x)$. With $S_2=K/8-L/2$, the coefficients of $\tau^2$ are

- $S_2$ in $[s^2]$;
- $S_2-\alpha/8$ in $[sV_y]/u$;
- $S_2-\alpha/4+\alpha^2/8$ in $[V_y^2]/u^2$.

Each zeroth-order value is $\frac12$. Expanding $p^2/(1-S)$ about $p=S=\frac12$ gives twice the change of $p$ plus the change of $S$. Hence the coefficient for $\sigma_{yy}$ is

$$4S_2-\frac\alpha2+\frac{\alpha^2}8=-2+\frac{9\alpha}4-\frac{3\alpha^2}4 .$$

Along the tilt, $V_x/u=c+\tau(1-\alpha c^2)+\alpha\tau^2cX$. With $J_2=3K/8-L/2$, the coefficients are

- $J_2$ in $[c^2]$;
- $J_2-a\beta/4-\alpha/8$ in $[cV_x]/u$;
- $J_2-a\beta/2+1-5\alpha/4+3\alpha^2/8$ in $[V_x^2]/u^2$.

The same expansion gives $4J_2-a\beta+1-3\alpha/2+3\alpha^2/8=-1+3\alpha/4-\alpha^2/4$. In terms of the field direction,

$$\left.\frac{\delta\sigma}{\sigma}\right|_{\parallel\mathbf B}=-\left(2-\frac{9\alpha}4+\frac{3\alpha^2}4\right)\tau^2,\qquad
\left.\frac{\delta\sigma}{\sigma}\right|_{\perp\mathbf B}=-\left(1-\frac{3\alpha}4+\frac{\alpha^2}4\right)\tau^2 .$$

For $\alpha\to0$ the coefficients are those of the tilted cone, and the effect vanishes because $\tau=\alpha\kappa/k_F$. The limit $\alpha\to1$ is only formal, because the omitted contour then approaches the one we keep. In this limit the upper-band energy is a parabola whose centre is displaced by $\kappa$ from the centre of the spin texture. Both changes become $-\kappa^2/2k_F^2$. This is also the spurious result of the opening paragraph: there, too, a circle of constant speed was paired with a spin texture centred elsewhere.

## Warping

Now set $1/m=0$ and add $d\,\sigma_z$, with $d=\lambda(k_x^3-3k_xk_y^2)=\lambda\,\mathrm{Re}(k_x+ik_y)^3$. After the shift, $d$ depends on $\mathbf q+\boldsymbol\kappa$. Let $\delta=d/(vq)$ be small and $D=\delta^2$. To order $\lambda^2$, $E=vq(1+D/2)$; the spin has out-of-plane component $\delta$ and in-plane length $1-D/2$.

The Boltzmann equation makes the following functional stationary, and its stationary value is $\sigma$:

$$2N-Q,\quad N=\int gV\Lambda\,d\varphi,\quad Q=\frac C4\iint gg'(1+\mathbf n\cdot\mathbf n')(\Lambda-\Lambda')^2d\varphi\,d\varphi' .$$

Here $\mathbf n$ is the spin direction. The leading change is therefore $2\delta N-\delta Q$ with the unperturbed $\Lambda\propto c$, where $\varphi$ is now measured from the current.

On the contour, $gV=(4\pi^2)^{-1}d(qs)/d\varphi$. Integration by parts gives $N\propto\overline{qs^2}$. Constant energy and fixed area give $q=k_F(1+\eta)$ with $\eta=(\overline D-D)/2$, so

$$\frac{2\delta N}{\sigma_0}=4\overline{\eta s^2}=\overline D-2\overline{Ds^2}.$$

For $Q$, the relative change of $g$ is $\zeta=\eta-D/2-q\partial_qD/2$. Averaging $[1+\cos(\varphi-\varphi')](c-c')^2$ over $\varphi'$ gives $\frac12$ for every $\varphi$, so $\zeta$ contributes $2\overline\zeta$ to $\delta Q/\sigma_0$. The change of $\mathbf n\cdot\mathbf n'$ is $\delta\delta'-\frac12(D+D')\cos(\varphi-\varphi')$. In total,

$$\frac{\delta Q}{\sigma_0}=-\overline D-\overline{q\partial_qD}+4\overline\delta\,\overline{\delta c^2}-4\left(\overline{\delta c}\right)^2+2\overline{Dc^2}.$$

Subtracting, the terms in $D$ without a derivative cancel:

$$\frac{\delta\sigma}{\sigma_0}=\overline{q\partial_qD}-4\overline\delta\,\overline{\delta c^2}+4\left(\overline{\delta c}\right)^2 .$$

Expanding the cube, the $\kappa^0,\kappa^1,\kappa^2,\kappa^3$ parts of $d$ vary as the third, second, first and zeroth angular harmonics. So $\overline\delta\propto\kappa^3$ and $\overline{\delta c}\propto\kappa^2$, while $\overline{\delta c^2}$ starts at $\kappa$. The last two terms begin at $\kappa^4$. The first uses $\overline D=(\lambda^2/2v^2)(q^4+9q^2\kappa^2+\dots)$, and the part that depends on field is

$$\left.\frac{\delta\sigma}{\sigma}\right|_{\rm warping}=\frac{9\lambda^2k_F^2\kappa^2}{v^2}.$$

It is positive and, to this order, the same for every current direction.

Neither mechanism gives a linear term in $B$. Reversing $\mathbf k$ and $\mathbf b$ together reverses the spin part of $H$ but not $k^2/2m$. Upper-band energies and spin overlaps are then unchanged and velocities reverse, so the symmetric conductivity is even in $B$.

## A surface in numbers

Take rough values in the regime of bismuth selenide: $\hbar v=3$ eV Å, $\hbar^2/2m=20$ eV Å$^2$, $\lambda=130$ eV Å$^3$, $g=10$, density $10^{12}$ cm$^{-2}$ and zero-field mobility 2000 cm$^2$/Vs. Then $k_F=0.03545$ Å$^{-1}$. At 10 T, $b=2.894\times10^{-3}$ eV and $\kappa=b/\hbar v=9.65\times10^{-4}$ Å$^{-1}$. The curvature adds $2\times20\times0.03545=1.42$ eV Å to the velocity, so $\alpha=1.42/4.42=0.321$ and $\tau=\alpha\kappa/k_F=8.7\times10^{-3}$.

The curvature formulas give

$$-1.355\,\tau^2=-1.03\times10^{-4}\ (\parallel\mathbf B),\qquad -0.785\,\tau^2=-6.0\times10^{-5}\ (\perp\mathbf B),$$

in agreement with the numerical Boltzmann solution. Warping alone gives $9(130\times0.03545\times9.65\times10^{-4}/3)^2=2.0\times10^{-5}$, against $1.9\times10^{-5}$ numerically.

With both terms present, the solution gives $-1.02\times10^{-4}$ along and $-5.7\times10^{-5}$ across the field. The separate effects do not add: warping changes the curvature result by only $1\times10^{-6}$ and $3\times10^{-6}$. Mixed terms in $\lambda^2/m$ are not small here, since $\alpha$ is not small. The sheet resistance is 3121 Ω, and it is 0.14 Ω larger for current along the field than across it. An assumed exchange energy of 0.03 eV from a magnetic contact, in place of the 10 T field, would raise this difference to 15 Ω, with conductivity changes of $-1.1\%$ and $-0.6\%$.

Real surfaces depart from this model. The curvature result requires a single Fermi contour; the omitted crossing of the lower band would lie at 0.19 Å$^{-1}$ without warping, about five times $k_F$. The density chosen is low for bismuth selenide, the in-plane $g$ factor is uncertain, and carriers in the bulk and on the opposite surface may conduct in parallel. Impurities also have a finite range. If the squared matrix element falls as $e^{-\xi^2|\mathbf k-\mathbf k'|^2}$ with $\xi=2$ nm, the 10 T changes become $-4.9\times10^{-5}$ and $-4.0\times10^{-5}$, and the anisotropy drops about fivefold. The coefficients thus belong to short-range scatterers.

Quantum interference is a stronger reservation. The weak-antilocalization scale $e^2/\pi h$, the correction per unit logarithm of the coherence length, is 3.8% of the conductivity. A field-induced change of 0.003 in that logarithm would match the larger of the two Boltzmann changes at 10 T, that for current along the field. The linear cone has no such change, by the unitary argument, but the curved or warped cone may.

Temperature is less serious. At 10 K the factor $(\pi^2/6)(k_BT/E_F)^2$ is $7\times10^{-5}$. The thermal correction to the conductivity is smaller, about $2\times10^{-5}$ in size, and only its field-dependent part would matter. For a state centred 1 nm deep, the orbital shift is $1.5\times10^{-3}$ Å$^{-1}$, larger than the Zeeman shift, but a uniform shift of every $\mathbf k$ is removable. The quadratic energy that this shift produces, $5\times10^{-5}$ eV, is removed along with it. Both statements require a depth that does not depend on momentum. If the depth varies, the shift is not uniform and cannot be removed; because it exceeds the Zeeman shift, even a modest variation could change the results noticeably. The constant gap term from warping, which the $\kappa^2$ formula drops, depends on the direction of $\mathbf B$ and is at most $1.2\times10^{-7}$ eV; it vanishes for $\mathbf B$ along $x$, the direction used in the numerical example. The remaining values are in the numerical output.

## Computed results

```
QUANTUM SAMPLE, conductance in e^2/h
scalar disorder, no field       5.307128
scalar disorder, in-plane field 5.307124
scalar disorder, normal field   3.297128
with frozen magnetic, no field  4.758554
with frozen magnetic, in-plane  4.758547
TILTED CONE, conductivity over untilted
tilt t 0.50: along 0.7500, across 0.6000
EXAMPLE INPUTS (rough)
hbar v 3.0 eV A, hbar^2/2m 20.0 eV A^2
warping 130 eV A^3, g factor 10
field 10 T, temperature 10 K
density 1.0e+12 cm^-2, mobility 2000 cm^2/Vs
INTERMEDIATE VALUES
Fermi wave number       0.03545 1/A
Fermi energy            0.1316 eV
Zeeman energy b         2.894e-03 eV
shift kappa             9.647e-04 1/A
alpha                   0.3210
tau                     8.735e-03
RELATIVE CONDUCTIVITY CHANGE (along B, across B)
curvature, formula -1.034e-04 -5.989e-05
curvature, solver  -1.034e-04 -5.989e-05
warping, formula   1.977e-05 (both directions)
warping, solver    1.897e-05 1.918e-05
both, solver       -1.024e-04 -5.732e-05
exchange energy 0.030 eV in place of the 10 T field:
both, solver       -1.093e-02 -6.196e-03
SHEET RESISTANCE
zero field                      3120.8 ohm
along minus across B, 10 T      0.1407 ohm
along minus across B, exchange  15.02 ohm
SIZE OF NEGLECTED EFFECTS
impurity range 2.0 nm, changes at 10 T:
                   -4.859e-05 -4.023e-05
kF times mean free path         16.54
antilocalization e^2/(pi h)/sigma 0.0385
thermal (pi^2/6)(kT/EF)^2       7.06e-05
orbital shift, depth 1.0 nm     1.52e-03 1/A
diamagnetic energy              4.62e-05 eV
largest warping gap term, 10 T  1.17e-07 eV
```
